Exchange gap of two coupled dangling bonds beyond second order

**Problem**

Two silicon dangling bonds lie close together at a Si/SiO₂ interface. Each is described by one orbital, L or R, and together they hold two electrons. The orbitals are orthonormal and have equal energies, taken as zero. An electron hops between them with amplitude −t, where t = 0.10 eV, and two electrons in the same orbital repel with energy U = 0.50 eV. All other couplings are left out. The Hamiltonian is

H = −t Σσ (L†σ Rσ + R†σ Lσ) + U (n_L↑ n_L↓ + n_R↑ n_R↓),

where L†σ creates an electron of spin σ in orbital L, and n counts electrons.

Define the exchange gap J as the energy of the triplet minus that of the lowest singlet, so that a positive J means a singlet ground state.

(a) Find J to the nearest meV.
(b) How far off is second-order perturbation theory in t, and why?
(c) What fraction of neutral pairs is in the triplet at 300 K?

**A tempting solution**

Since t is five times smaller than U, hopping is treated as a perturbation. In the singlet, an electron can hop onto its neighbour and back at an energy cost U. The standard second-order result is

J₂ = 4t²/U = 4 × (0.10 eV)²/(0.50 eV) = 80 meV.

The next correction is smaller by a factor of order (t/U)² = 0.04, or about 3 meV. The gap is therefore 80 meV to within a few meV. At 300 K the thermal energy is kT = 25.85 meV, and the three triplet states have a total share

3 exp(−J₂/kT) / [1 + 3 exp(−J₂/kT)] = 12.0 %.

**Where it goes wrong**

The second-order value is correctly computed. The fault is the estimate of its error. Counting powers of t/U says nothing about the number that multiplies them, and here that number is not close to one. The singlet does not couple to the doubly occupied states with strength t. Its two spin arrangements and two directions of hopping add coherently, and the coupling is 2t. The quantity that must be small is therefore

(2t/U)² = 0.16,

four times the assumed value. A correction of this relative size is over 10 meV, which matters beside a thermal energy of 26 meV. The model is small enough to be solved without any expansion.

**The two-electron states**

Two electrons in four spin-orbitals have six states. With |0⟩ the empty pair, three of them form the triplet:

T₊ = L†↑ R†↑ |0⟩,
T₋ = L†↓ R†↓ |0⟩,
T₀ = (L†↑ R†↓ + L†↓ R†↑)|0⟩/√2.

The other three are singlets, one covalent and two ionic:

S = (L†↑ R†↓ − L†↓ R†↑)|0⟩/√2,
D_L = L†↑ L†↓ |0⟩,
D_R = R†↑ R†↓ |0⟩.

Write B = Σσ (L†σ Rσ + R†σ Lσ), so that the hopping term is −tB. Creation operators change sign when two of them are exchanged, which fixes the signs below. In the first product, either the down electron moves to L or the up electron moves to R:

B L†↑ R†↓ |0⟩ = L†↑ L†↓ |0⟩ + R†↑ R†↓ |0⟩ = D_L + D_R.

In the second product, either the up electron moves to L or the down electron moves to R. This leaves the two operators in the opposite spin order, and exchanging them gives a minus sign:

B L†↓ R†↑ |0⟩ = L†↓ L†↑ |0⟩ + R†↓ R†↑ |0⟩ = −(D_L + D_R).

The sum of the two results vanishes, so B T₀ = 0. For T₊ and T₋ the target spin-orbital is already filled, and B again gives zero. The triplet has no doubly occupied component and does not gain energy from hopping:

E_T = 0.

For S the results are subtracted and therefore reinforce each other:

B S = 2(D_L + D_R)/√2 = 2D₊, with D₊ = (D_L + D_R)/√2.

This is the origin of the coupling −2t. The remaining combination, D₋ = (D_L − D_R)/√2, is orthogonal to D₊. Since B is Hermitian and B S has no D₋ part, D₋ does not couple to S and stays at energy U.

**The gap without expansion**

Only S, at energy 0, and D₊, at energy U, mix. For a state aS + bD₊ of energy E, the Schrödinger equation gives

−2t b = E a,
−2t a + U b = E b.

The second line gives b = 2t a/(U − E). Inserting this in the first and dividing by a gives

E = −4t²/(U − E),

or, after multiplication by U − E and rearrangement,

E² − UE − 4t² = 0.

The roots are E = [U ± √(U² + 16t²)]/2. The lower one is negative and belongs to the ground state. Because E_T = 0, the gap is J = −E:

J = [√(U² + 16t²) − U]/2.

With the given values,

U² + 16t² = 0.25 + 0.16 = 0.41 eV²,
J = (0.64031 − 0.50)/2 eV = 0.0702 eV.

The answer to (a) is J = 70 meV, equivalent to a temperature of 814 K. Diagonalizing the Hamiltonian built directly from the fermion operators, without the reduction to two states, gives the same 70.16 meV. This value is exact for the two-orbital model, which is not the same as exact for a defect in a device.

**Why second order gives too large a gap**

Second-order theory lowers S by the squared coupling divided by the unperturbed energy difference:

J₂ = (2t)²/U = 4t²/U.

The full equation, with E = −J, reads instead

J = 4t²/(U + J).

The two expressions have the same numerator. In second order the cost of reaching the ionic state is measured from the unperturbed singlet at zero. In the full solution it is measured from the actual ground state, which lies lower by J. The denominator is then 0.570 eV instead of 0.500 eV. Dividing one expression by the other gives

J₂/J = (U + J)/U = 1 + J/U.

Since J is positive for any nonzero t, second order overestimates the gap of this model for every U > 0. Here J/U = 0.140, so 80 meV is 14 % too large relative to J, an excess of 9.8 meV. This answers (b).

The relation also tells when second order is good enough. Let d be the tolerated overestimate relative to J. Then J = dU, and the quadratic equation, written as J² + UJ = 4t², becomes

d² + d = 4t²/U²,
|t|/U = √[d(1 + d)]/2.

For d = 0.05 the ratio must not exceed 0.115. With U held at 0.50 eV, this means a hopping of at most about 0.057 eV, little more than half the given value.

**What higher orders do**

Set j = J/U and y = 4t²/U². The quadratic equation becomes j = y − j². Starting from j ≈ y and inserting each result on the right gives, order by order,

j = y − y² + 2y³ − 5y⁴ + …

In terms of the original quantities,

J = 4t²/U − 16t⁴/U³ + 128t⁶/U⁵ − …

The second term is −4(t/U)² times the first. This is the factor of four that the tempting estimate missed. With y = 0.16 the sums of two, three and four terms are 67.2, 71.3 and 69.7 meV. They approach 70.2 meV from alternating sides.

The range of convergence follows from the closed form j = [√(1 + 4y) − 1]/2. The square root has a branch point at y = −1/4. The series therefore converges for |y| < 1/4, which means 4|t| < U, and diverges for 4|t| > U. Here 4t/U = 0.80, so the series converges, but slowly. A hopping five times smaller than the repulsion is not far from the limit.

Nothing physical happens to the pair at 4|t| = U. The closed form is smooth there and gives J = (√2 − 1)U/2, about 0.21U. The limit belongs to the expansion.

**From two spins to a bond**

The wavefunction shows what is changing. From the first of the two linear equations, b/a = J/(2t). The weight of the ionic state is

w = b²/(a² + b²) = J²/(4t² + J²).

Replacing 4t² by J² + UJ and cancelling one factor of J gives

w = J/(U + 2J) = 0.0702/0.6403 = 11 %.

In about one observation in nine, both electrons would be found in the same orbital. The picture of two localized spins coupled by exchange is a fair description, but not a perfect one.

For U ≫ |t|, w tends to 4t²/U², which is small, and J tends to J₂. In the opposite limit, U ≪ |t|, expanding the square root gives

J ≈ 2|t| − U/2.

At U = 0 both electrons occupy the bonding orbital, with total energy −2|t|, and w = 1/2. The triplet must place one electron in the bonding and one in the antibonding orbital, with total energy zero. The gap is then the cost of promoting one electron. The second-order expression instead diverges as U → 0, because its denominator vanishes while the true one tends to 2|t|.

**Triplet share at 300 K**

For a neutral pair, the states that matter are the ground singlet and the three triplet states. The other two singlets lie more than 0.5 eV above the ground state, or about 20 kT, and can be ignored. The triplet share is

p = 3 exp(−J/kT) / [1 + 3 exp(−J/kT)].

With J/kT = 70.16/25.85 = 2.71, the exponential is 0.066 and p = 0.199/1.199 = 16.6 %. This is the answer to (c). The second-order gap gave 12.0 %. An error of 14 % in the gap has become an error of more than a quarter in the triplet share, relative to the right value, because the gap stands in an exponent.

The calculation assumes that the pair is neutral. At an interface it can exchange electrons with the silicon, and the Fermi level μ decides its charge. The lowest energy with one electron is −t. With three electrons it is U − t, since one orbital is doubly occupied and the missing electron can hop. The neutral pair, at −J, is stable at low temperature for

t − J < μ < U − t + J.

The width of this window is U − 2t + 2J = 0.44 eV. With μ at its centre, U/2, the probability of finding the pair charged at 300 K is 0.07 %, so 16.6 % is also the triplet share among all pairs. Near either edge of the window many pairs are charged, and the share among all pairs is smaller. The share among neutral pairs does not depend on μ.

**How the model stands beside a real interface**

A repulsion of a few tenths of an eV is a rough typical size for a silicon dangling bond at this interface. The hopping is not typical. A density of 10¹² defects per cm², taken as a round figure, gives one defect per square of side 10 nm. For random positions the mean distance to the nearest neighbour is 5 nm, at which direct hopping is negligible, and only about 2 % of defects have a neighbour within 0.77 nm. The example describes an unusually close pair. Let its separation be R = 0.77 nm, with t kept at 0.10 eV as an assumption. Several of the effects left out can then be sized one at a time, with the other parameters held fixed. The list is not complete: a dependence of the hopping on how the two orbitals are occupied, for example, is still neglected. For the Gaussian orbitals used below that term is about 3 meV and would lower the gap by about 4 meV.

*Repulsion between the sites.* If electrons on different sites repel with energy V, S and the triplet both rise by V, while the ionic states do not. The hop then costs U − V, which replaces U in the formula for J. For an estimate, take Gaussian orbitals proportional to exp(−r²/2s²), screened by the mean relative permittivity of Si and SiO₂, 7.8. Requiring that the repulsion within one orbital equal U gives s = 0.295 nm. The Coulomb energy of two such charge clouds is

V = U √(π/2) (s/R) erf[R/(√2 s)] = 0.24 eV.

The gap rises to 108 meV, whereas second order gives 152 meV. These values use the overlapping Gaussians; taking U and V from the orthogonalized orbitals gives 106 meV instead of 108 meV. Now 4t exceeds U − V, and the expansion in t diverges. This is the largest single shift found here. It does not arise if the quoted 0.50 eV is already the difference U − V.

*Direct exchange.* The exchange integral K lowers the triplet by K and raises S by K. The same integral moves electron pairs between the sites and raises D₊ by K. The spacing of S and D₊ is unchanged, so the gap becomes J − 2K. For the same Gaussians, made orthogonal symmetrically, K is about 3.3 meV and the gap falls to 64 meV. At this permittivity the shift is comparable with the error of second order, but K is very sensitive to the orbital size: it is 0.1 meV if the permittivity is 11.7 and 14 meV if it is 3.9.

*Lattice relaxation.* Suppose that 0.50 eV was obtained from the energies of fully relaxed charge states. A virtual hop lasts for a time of order ħ/U, about a femtosecond, and the atoms cannot follow. The hop then costs more. With an assumed relaxation energy of 0.10 eV on each site, U becomes 0.70 eV and the gap falls to 53 meV. This is the limit of a frozen lattice; a linearly coupled vibration of 64 meV raises the value to 54 meV.

*Unequal sites.* Let the site energies be separated by D = 0.10 eV. A uniform field would need 1.3 MV/cm along the pair axis to do this, above the bulk breakdown field of silicon (roughly 0.3 MV/cm), so local disorder is the more plausible source. The ionic states move to U + D and U − D, and S couples to each with strength √2 t. Second order then gives

J₂ = 2t²/(U + D) + 2t²/(U − D) = 4t²U/(U² − D²) = 83 meV,

while diagonalization gives 72 meV. Each value rises by only 2 to 3 meV, because the leading changes in the two costs cancel.

The magnetic dipole coupling of the two spins has a scale of 0.5 μeV and does not matter for the gap.

With V, K, relaxation and detuning all included, the model gives 70 meV again. This agreement is a cancellation between shifts of opposite sign, and it depends on the assumed inputs. V and K were kept at the values fitted to U = 0.50 eV; fitting the orbital size to 0.70 eV instead gives s = 0.210 nm, K = 0.3 meV and a combined gap of 76 meV. It does not confirm the simple model. The estimates are rough: a dangling hybrid is not a spherical Gaussian, and a continuum permittivity is doubtful below 1 nm. Taken singly and with a permittivity of 7.8, the effects spread the gap from 53 to 108 meV, and the triplet share at 300 K from about 28 % down to 4 %. The range itself depends on the permittivity: the gap with V alone is about 92 meV for 11.7 and 152 meV for 3.9, and the gap with K alone is 70 and about 42 meV. The difference between 70 and 80 meV is therefore a definite statement about the two-orbital model with given t and U. For a real pair, the meaning and value of those two parameters must be settled before a difference of 10 meV can be interpreted.

The values used here are listed in the numerical output below.

Table of computed values

```
hopping t = 0.10 eV
on-site repulsion U = 0.50 eV
ratio 4t/U = 0.80
square root of U^2+16t^2 = 0.64031 eV
exact model gap J = 70.16 meV
gap from Fock-space diagonalization = 70.16 meV
J divided by Boltzmann constant = 814 K
second-order gap J2 = 80.00 meV
difference J2-J = 9.84 meV
relative overestimate J2/J-1 = 14.03 %
effective denominator U+J = 0.57016 eV
series, 2 terms = 67.20 meV
series, 3 terms = 71.30 meV
series, 4 terms = 69.66 meV
t/U for 5 % overestimate = 0.1146
ionic weight of ground singlet = 10.96 %
thermal energy at 300 K = 25.85 meV
triplet share at 300 K with J = 16.6 %
triplet share at 300 K with J2 = 12.0 %
charged-pair probability, Fermi level U/2 = 0.067 %
Fermi-level window of neutral pair = 0.440 eV
separation R = 0.77 nm
relative permittivities Si, SiO2, mean = 11.7, 3.9, 7.8
Gaussian length s = 0.295 nm
orbital overlap before orthogonalization = 0.181
intersite repulsion V = 0.238 eV
gap with V = 108.0 meV
second-order gap with V = 152.4 meV
direct exchange K = 3.27 meV
gap with K = 63.6 meV
relaxation energy per site = 0.10 eV
gap with unrelaxed virtual hop = 53.1 meV
site detuning D = 0.10 eV
gap with D = 72.1 meV
second-order gap with D = 83.3 meV
gap with V, K, relaxation and D = 70.3 meV
magnetic dipole energy scale = 0.47 micro-eV
```
